# Closed-Form Sampling of the Polar-Optical Scattering Angle in a Parabolic Band: verification in Python

```python
"""Polar-optical scattering angle in a parabolic band: closed-form sampling.

Result under test: an electron goes from energy E to Ef = E +- hw by
absorbing or emitting one polar optical phonon, with squared coupling 1/q^2.
With f = 2 sqrt(E Ef) / (sqrt(E) - sqrt(Ef))^2 and r uniform in [0, 1),
    1 - cos(theta) = ((1 + 2 f)^r - 1) / f
draws the scattering angle theta exactly; the azimuth is uniform.
k, kf: initial and final wave numbers; q: phonon wave number.
Energies are in eV and wave numbers in 1/m unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit
from scipy.stats import chi2, kstest, ks_2samp

# Rough typical values for the Gamma valley of GaAs, and the chosen case
mass_ratio, hw, eps_inf, eps_static = 0.067, 0.036, 10.9, 12.9
gap, valley_gap, lattice_nm = 1.42, 0.29, 0.565
temperature, density_cm3, E = 300.0, 1e17, 0.15
n_samples = 400_000
rng = np.random.default_rng(12345)

mass = mass_ratio * sc.m_e
kT = sc.k * temperature / sc.e
phonons = 1 / np.expm1(hw / kT)


def wave_number(energy):
    return np.sqrt(2 * mass * energy * sc.e) / sc.hbar


def forwardness(e_initial, e_final, e_phonon):
    root_sum = np.sqrt(e_initial) + np.sqrt(e_final)
    return 2 * np.sqrt(e_initial * e_final) * root_sum**2 / e_phonon**2


def one_minus_cos(f, r):
    if f == 0:
        return 2 * r
    return np.minimum(np.expm1(r * np.log1p(2 * f)) / f, 2.0)


def scatter_direction(u, w, phi):
    """Turn unit vector u by angle theta (w = 1 - cos theta), azimuth phi."""
    helper = np.eye(3)[np.argmin(np.abs(u))]
    e1 = np.cross(helper, u)
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(u, e1)
    s = np.sqrt(w * (2 - w))
    return (np.outer(s * np.cos(phi), e1) + np.outer(s * np.sin(phi), e2)
            + np.outer(1 - w, u))


def mean_cos(f):
    return (1 + f) / f - 2 / np.log1p(2 * f)


def cumulative(f, theta):
    return np.log1p(f * (1 - np.cos(theta))) / np.log1p(2 * f)


def kernel(theta, ratio):
    """sin(theta)/q^2 from the vector difference, in units where k = 1."""
    qx, qy = 1 - ratio * np.cos(theta), ratio * np.sin(theta)
    return np.sin(theta) / (qx**2 + qy**2)


def coupling(occupation):
    return (sc.e**2 * hw * sc.e / (2 * sc.epsilon_0)
            * (1 / eps_inf - 1 / eps_static) * occupation)


def rate_formula(e_final, occupation):
    k, kf = wave_number(E), wave_number(e_final)
    return (coupling(occupation) * mass / (2 * np.pi * sc.hbar**3 * k)
            * np.log((k + kf) / abs(k - kf)))


def golden_rule_sum(sign, occupation, width=0.005):
    """Sum over phonon wavevectors, narrow Gaussian for the energy delta.
    y = q/k, x = cosine between q and k, energies in units of E."""
    log_y = np.linspace(np.log(0.03), np.log(3.0), 1201)
    y = np.exp(log_y)[:, None]
    x = (-1 + (np.arange(2000) + 0.5) / 1000)[None, :]
    mismatch = y**2 + 2 * y * x - sign * hw / E
    weight = np.exp(-0.5 * (mismatch / width)**2)
    weight *= y * (log_y[1] - log_y[0]) * 0.001 / (width * np.sqrt(2 * np.pi))
    cosine = (1 + y * x) / np.sqrt(1 + y**2 + 2 * y * x)
    total = weight.sum()
    rate = (coupling(occupation) * wave_number(E) * total
            / (2 * np.pi * sc.hbar * E * sc.e))
    return rate, (weight * cosine).sum() / total


# Rates and mean cosines against the sum over phonon wavevectors
k = wave_number(E)
cases = {}
for name, sign, occ in (("emission", -1, phonons + 1),
                        ("absorption", 1, phonons)):
    ef = E + sign * hw
    f = forwardness(E, ef, hw)
    rate = rate_formula(ef, occ)
    rate_sum, cos_sum = golden_rule_sum(sign, occ)
    # finite Gaussian width and grid limit the agreement
    assert abs(rate_sum / rate - 1) < 3e-3
    assert abs(cos_sum - mean_cos(f)) < 3e-3
    cases[name] = dict(ef=ef, f=f, rate=rate, rate_sum=rate_sum,
                       cos_sum=cos_sum, ratio=wave_number(ef) / k)

# Histograms against bin probabilities integrated from the 1/q^2 kernel
edges = np.radians(np.linspace(0, 180, 37))
for case in cases.values():
    parts = np.array([quad(kernel, a, b, args=(case["ratio"],))[0]
                      for a, b in zip(edges[:-1], edges[1:])])
    case["prob"] = parts / parts.sum()
    assert np.allclose(np.cumsum(case["prob"]),
                       cumulative(case["f"], edges[1:]), atol=1e-9)
    case["w"] = one_minus_cos(case["f"], rng.random(n_samples))
    case["theta"] = 2 * np.arcsin(np.sqrt(case["w"] / 2))
    case["counts"] = np.histogram(case["theta"], edges)[0]
    expected = n_samples * case["prob"]
    case["chi2"] = np.sum((case["counts"] - expected)**2 / expected)
    case["p"] = chi2.sf(case["chi2"], 35)
    assert case["counts"].sum() == n_samples and case["p"] > 1e-4

em, ab = cases["emission"], cases["absorption"]
f, ratio = em["f"], em["ratio"]
wrong = n_samples * ab["prob"]
chi2_wrong = np.sum((em["counts"] - wrong)**2 / wrong)
assert chi2.sf(chi2_wrong, 35) < 1e-10

# Peak and median of the angle
mode = np.arccos(f / (1 + f))
found = minimize_scalar(lambda t: -kernel(t, ratio), bounds=(0, np.pi),
                        method="bounded", options={"xatol": 1e-9})
assert abs(found.x - mode) < 1e-5
median = np.arccos(1 - one_minus_cos(f, 0.5))
half = quad(kernel, 0, median, args=(ratio,))[0]
whole = quad(kernel, 0, np.pi, args=(ratio,), points=[mode, median])[0]
assert abs(half / whole - 0.5) < 1e-7

# Final vectors: ln q uniform, mean direction, azimuthal symmetry
q_min, q_max = k * abs(1 - ratio), k * (1 + ratio)
for u in (np.array([0.3, -0.5, 0.81]), np.array([0.0, 0.0, 1.0])):
    u = u / np.linalg.norm(u)
    new = scatter_direction(u, em["w"], 2 * np.pi * rng.random(n_samples))
    assert np.allclose(np.linalg.norm(new, axis=1), 1, atol=1e-12)
    q = k * np.linalg.norm(u - ratio * new, axis=1)
    scaled_log = np.log(q / q_min) / np.log(q_max / q_min)
    log_q_p = kstest(scaled_log, "uniform").pvalue
    assert log_q_p > 1e-4
    noise = 5 / np.sqrt(n_samples)
    assert np.all(np.abs(new.mean(axis=0) - mean_cos(f) * u) < noise)
    second = new.T @ new / n_samples
    c2 = np.mean((1 - em["w"])**2)
    symmetric = (c2 * np.outer(u, u)
                 + (1 - c2) / 2 * (np.eye(3) - np.outer(u, u)))
    assert np.all(np.abs(second - symmetric) < noise)
sample_loss = 1 - ratio * np.mean(new @ u)

# Rejection sampling from uniform cosines: same law, low acceptance
trial = 2 * rng.random(n_samples) - 1
q2 = 1 + ratio**2 - 2 * ratio * trial
kept = trial[rng.random(n_samples) < (1 - ratio)**2 / q2]
acceptance = np.log1p(2 * f) / (2 * f)
assert abs(len(kept) / n_samples / acceptance - 1) < 0.06
assert ks_2samp(kept, 1 - em["w"]).pvalue > 1e-4

# Rounding error close to the emission threshold
mp.mp.dps = 40
f_small = 1e-7
r_test = np.linspace(0.05, 0.95, 19)
reference = [1 - ((1 + 2 * mp.mpf(f_small))**mp.mpf(float(r)) - 1)
             / mp.mpf(f_small) for r in r_test]
direct = ((1 + f_small) - (1 + 2 * f_small)**r_test) / f_small
stable = 1 - one_minus_cos(f_small, r_test)
err_direct = max(abs(float(mp.mpf(float(a)) - b))
                 for a, b in zip(direct, reference))
err_stable = max(abs(float(mp.mpf(float(a)) - b))
                 for a, b in zip(stable, reference))
assert err_stable < 2e-15 and err_direct > 1e3 * err_stable
assert np.allclose(one_minus_cos(0.0, r_test), one_minus_cos(1e-12, r_test))

# Neglected effect: nonparabolic band with s-p mixing
alpha = 1 / gap


def gamma(energy):
    return energy * (1 + alpha * energy)


def overlap(e1, e2, cosine):
    top = (np.sqrt((1 + alpha * e1) * (1 + alpha * e2))
           + alpha * np.sqrt(e1 * e2) * cosine)
    return top**2 / ((1 + 2 * alpha * e1) * (1 + 2 * alpha * e2))


def band_state(energy, direction):
    h = np.diag([0.0, -gap, -gap, -gap])
    h[0, 1:] = h[1:, 0] = np.sqrt(gap * gamma(energy)) * direction
    values, vectors = np.linalg.eigh(h)
    assert abs(values[-1] - energy) < 1e-12
    return vectors[:, -1]


for angle in (0.2, 1.1, 2.7):
    a = band_state(E, np.array([1.0, 0.0, 0.0]))
    b = band_state(em["ef"], np.array([np.cos(angle), np.sin(angle), 0.0]))
    assert abs((a @ b)**2 - overlap(E, em["ef"], np.cos(angle))) < 1e-12

mu, gauss = np.polynomial.legendre.leggauss(400)
q2 = k**2 * (1 + ratio**2 - 2 * ratio * mu)
plain = gauss / q2
g1, g2 = gamma(E), gamma(em["ef"])
q2_np = (g1 + g2 - 2 * np.sqrt(g1 * g2) * mu) * (k**2 / E)
mixed = gauss * overlap(E, em["ef"], mu) / q2_np
cos_np = (mixed * mu).sum() / mixed.sum()
rate_np = (np.sqrt(g2 / em["ef"]) * (1 + 2 * alpha * em["ef"])
           * mixed.sum() / plain.sum())

# Neglected effects: screening, occupation, broadening
# Screening is taken in the static limit, which does not describe this channel:
# the phonon energy lies well above the plasma energy, and the carriers then
# enhance the coupling at small q instead of reducing it.
density = density_cm3 * 1e6
kappa = np.sqrt(sc.e * density / (eps_static * sc.epsilon_0 * kT))
screened = gauss * q2 / (q2 + kappa**2)**2
cos_screened = (screened * mu).sum() / screened.sum()
rate_screened = screened.sum() / plain.sum()
plasma_mev = 1e3 * sc.hbar / sc.e * np.sqrt(
    density * sc.e**2 / (eps_inf * sc.epsilon_0 * mass))
n_band = 2 * (mass * kT * sc.e / (2 * np.pi * sc.hbar**2))**1.5


def filling(eta):
    integral = quad(lambda s: 2 * s**2 * expit(eta - s**2), 0, 8)[0]
    return n_band * 2 / np.sqrt(np.pi) * integral / density - 1


eta_fermi = brentq(filling, -10, 5)
occupied = expit(eta_fermi - em["ef"] / kT)
total_rate = em["rate"] + ab["rate"]
broadening_mev = 1e3 * sc.hbar * total_rate / sc.e

# Printed numbers
print(f"effective mass: {mass_ratio} m_e; phonon energy: {hw*1e3:.1f} meV")
print(f"dielectric constants, high-frequency and static: "
      f"{eps_inf}, {eps_static}")
print(f"temperature: {temperature:.0f} K; density: {density_cm3:.1e} cm^-3")
print(f"electron energy: {E:.3f} eV; wave number k: {k*1e-9:.4f} nm^-1")
print(f"phonon occupation N: {phonons:.4f}")
for name, c in cases.items():
    print(f"{name}: final energy {c['ef']:.3f} eV, kf/k {c['ratio']:.4f}, "
          f"f {c['f']:.2f}")
    print(f"{name}: mean cosine, formula {mean_cos(c['f']):.4f}, "
          f"wavevector sum {c['cos_sum']:.4f}, "
          f"sample {np.mean(1-c['w']):.4f}")
    print(f"{name}: rate, formula {c['rate']:.4e} s^-1, "
          f"wavevector sum {c['rate_sum']:.4e} s^-1")
    print(f"{name}: chi-square {c['chi2']:.1f} for 35 degrees of freedom, "
          f"p-value {c['p']:.3f}")
print(f"emission share of polar-optical events: {em['rate']/total_rate:.3f}")
print(f"chi-square of emission data against absorption law: {chi2_wrong:.0f}")
print("Emission below:")
print(f"forward/backward ratio per solid angle 1+2f: {1+2*f:.1f}")
print(f"most probable angle: {np.degrees(mode):.2f} deg; "
      f"median: {np.degrees(median):.2f} deg")
print(f"smallest and largest q: {q_min*1e-9:.4f}, {q_max*1e-9:.4f} nm^-1")
r_one = 0.3
w_one = one_minus_cos(f, r_one)
print(f"one draw r = {r_one}: cosine {1-w_one:.5f}, "
      f"angle {np.degrees(np.arccos(1-w_one)):.2f} deg, "
      f"q {q_min*(q_max/q_min)**r_one*1e-9:.4f} nm^-1")
print(f"number of sampled events: {n_samples}")
for lo, hi in ((0, 10), (10, 30), (30, 60), (60, 90), (90, 180)):
    part = slice(lo // 5, hi // 5)
    print(f"fraction {lo}-{hi} deg: sample "
          f"{em['counts'][part].sum()/n_samples:.4f}, "
          f"analytic {em['prob'][part].sum():.4f}")
print(f"forward momentum lost per event: formula "
      f"{1-ratio*mean_cos(f):.4f}, sample {sample_loss:.4f}")
print(f"p-value for uniform ln q from final vectors: {log_q_p:.3f}")
print(f"rejection acceptance: formula {acceptance:.4f}, "
      f"counted {len(kept)/n_samples:.4f}")
for energy in (0.037, 0.05, 0.10, 0.15, 0.25):
    fe = forwardness(energy, energy - hw, hw)
    print(f"emission at {energy:.3f} eV: f {fe:.3f}, "
          f"mean cosine {mean_cos(fe):.4f}")
print(f"largest cosine error at f = {f_small:.0e}: direct form "
      f"{err_direct:.1e}, stable form {err_stable:.1e}")
print("Neglected effects, emission:")
print(f"gap {gap} eV, nonparabolicity {alpha:.3f} eV^-1: mean cosine "
      f"{cos_np:.4f}, rate factor {rate_np:.3f}")
print(f"Debye length: {1e9/kappa:.2f} nm; kappa/q_min: {kappa/q_min:.3f}")
print(f"static screening (not valid at phonon frequency): mean cosine {cos_screened:.4f}, "
      f"rate factor {rate_screened:.3f}")
print(f"plasma energy: {plasma_mev:.2f} meV")
print(f"occupation of final state: {occupied:.5f}")
print(f"collision broadening hbar*W: {broadening_mev:.2f} meV")
print(f"L-valley threshold {valley_gap} eV minus electron energy: "
      f"{valley_gap-E:.3f} eV")
print(f"largest q over 2 pi/a (a = {lattice_nm} nm): "
      f"{q_max*1e-9*lattice_nm/(2*np.pi):.4f}")
print("no test failed")
```

Running it gives:

```
effective mass: 0.067 m_e; phonon energy: 36.0 meV
dielectric constants, high-frequency and static: 10.9, 12.9
temperature: 300 K; density: 1.0e+17 cm^-3
electron energy: 0.150 eV; wave number k: 0.5136 nm^-1
phonon occupation N: 0.3306
emission: final energy 0.114 eV, kf/k 0.8718, f 106.05
emission: mean cosine, formula 0.6364, wavevector sum 0.6364, sample 0.6367
emission: rate, formula 6.8410e+12 s^-1, wavevector sum 6.8416e+12 s^-1
emission: chi-square 42.6 for 35 degrees of freedom, p-value 0.175
absorption: final energy 0.186 eV, kf/k 1.1136, f 172.72
absorption: mean cosine, formula 0.6638, wavevector sum 0.6640, sample 0.6638
absorption: rate, formula 1.8536e+12 s^-1, wavevector sum 1.8536e+12 s^-1
absorption: chi-square 29.2 for 35 degrees of freedom, p-value 0.742
emission share of polar-optical events: 0.787
chi-square of emission data against absorption law: 4810
Emission below:
forward/backward ratio per solid angle 1+2f: 213.1
most probable angle: 7.84 deg; median: 29.33 deg
smallest and largest q: 0.0659, 0.9613 nm^-1
one draw r = 0.3: cosine 0.96233, angle 15.78 deg, q 0.1472 nm^-1
number of sampled events: 400000
fraction 0-10 deg: sample 0.1794, analytic 0.1790
fraction 10-30 deg: sample 0.3284, analytic 0.3286
fraction 30-60 deg: sample 0.2362, analytic 0.2364
fraction 60-90 deg: sample 0.1277, analytic 0.1275
fraction 90-180 deg: sample 0.1283, analytic 0.1284
forward momentum lost per event: formula 0.4452, sample 0.4449
p-value for uniform ln q from final vectors: 0.346
rejection acceptance: formula 0.0253, counted 0.0252
emission at 0.037 eV: f 0.471, mean cosine 0.1098
emission at 0.050 eV: f 4.774, mean cosine 0.3605
emission at 0.100 eV: f 40.000, mean cosine 0.5699
emission at 0.150 eV: f 106.053, mean cosine 0.6364
emission at 0.250 eV: f 330.746, mean cosine 0.6951
largest cosine error at f = 1e-07: direct form 2.6e-09, stable form 3.2e-16
Neglected effects, emission:
gap 1.42 eV, nonparabolicity 0.704 eV^-1: mean cosine 0.6638, rate factor 1.010
Debye length: 13.58 nm; kappa/q_min: 1.119
static screening (not valid at phonon frequency): mean cosine 0.5354, rate factor 0.747
plasma energy: 13.74 meV
occupation of final state: 0.00302
collision broadening hbar*W: 5.72 meV
L-valley threshold 0.29 eV minus electron energy: 0.140 eV
largest q over 2 pi/a (a = 0.565 nm): 0.0864
no test failed
```
